Setting the valence offset in a GaAs/AlAs tight-binding superlattice

**What goes wrong without an alignment setting**

A tight-binding parameter set fixes energy differences within one material. Its zero of energy is a convention, so two sets placed side by side carry an accidental band offset. For the rounded GaAs and AlAs sets used here, the raw valence edges are 0.0064 and −0.0022 eV. Joined as they stand, they give a valence offset of 0.009 eV and almost no barrier for holes. If 0.5 eV was intended, the conduction barrier is also wrong: about 0.74 eV instead of 0.25 eV. The superlattice calculation runs normally and gives no warning.

The alignment setting cures this by adding one constant to all AlAs on-site energies. Two questions remain: what to do with the As atoms that belong to both materials, and how to check that thick layers have the intended edges. The offset itself is an input, taken from measurement or from a separate calculation. Nothing below predicts it.

**Model and conventions**

Each atom carries five orthonormal orbitals, s, px, py, pz and an excited s-like orbital s*. Spin is omitted and hopping joins nearest neighbours. Subscript a denotes the anion (As), c the cation (Ga or Al). The layers are stacked along z on a common lattice with a = 0.565 nm, a rough value. One bilayer is an As plane plus a cation plane, of height a/2 = 0.2825 nm. A superlattice labelled n has n GaAs and n AlAs bilayers.

From As to its cations the bond directions are

up: (1,1,1), (−1,−1,1)
down: (1,−1,−1), (−1,1,−1).

Call the components sx, sy, sz. The hoppings on one bond are

s–s: Vss/4
sa–pc,i: +si V(sa,pc)/4
pa,i–sc: −si V(pa,sc)/4
pi–pi: Vxx/4
pi–pj: si sj Vxy/4, for i ≠ j.

The s*–p terms follow the same sign pattern; s*–s and s*–s* terms are zero. The minus sign arises because a p orbital is odd: seen from the cation, the bond points the other way. Each cation owns its four bonds, so bonds at Ga take GaAs hoppings and bonds at Al take AlAs hoppings. No hopping is ambiguous. All parameters are listed in the numerical output.

**From the offset to the shift**

At the zone centre Γ all bond phases are 1. Over the four bonds the sums of si and of si sj (i ≠ j) vanish, while the sum of 1 is 4. Hence s couples to s with strength Vss, each p couples to its partner with strength Vxx, and s* decouples. The p problem is the two-level equation

(E − Epa)(E − Epc) = Vxx².

Completing the square gives

(E − M)² = R²
M = (Epa + Epc)/2
R² = [(Epa − Epc)/2]² + Vxx².

The lower root is the valence edge, Ev = M − R. The same algebra for s, with the upper root, gives the Γ conduction edge

Ec = (Esa + Esc)/2 + √{[(Esa − Esc)/2]² + Vss²}.

For GaAs, M = 2.35 eV and R = √(1.3² + 1.95²) = 2.3436 eV, so Ev = 0.0064 eV. For AlAs, M = 2.30 eV and R = √(1.3² + 1.90²) = 2.3022 eV, so Ev = −0.0022 eV.

Let D be the height of the GaAs valence edge above the AlAs one. Adding S to every AlAs on-site energy adds S times the unit matrix to the bulk Hamiltonian. Every band moves by S and no wave function changes. The requirement Ev(AlAs) + S = Ev(GaAs) − D gives

S = Ev(GaAs) − D − Ev(AlAs).

With D = 0.5 eV, S = 0.0064 − 0.5 + 0.0022 = −0.4914 eV.

The constant must go on s, p and s* of both Al and As. Shifting the p levels alone would change the AlAs gap. In a non-orthogonal basis with overlap matrix O, the added term is S·O, because (H + S·O)c = (E + S)Oc follows from Hc = E·Oc.

**The shared As atoms**

An As atom at an interface has two Ga and two Al neighbours. Equal weights are therefore the natural choice:

ε(interface) = ½[ε(GaAs) + ε(AlAs) + S].

The average is taken after the shift. Averaging the raw values omits S/2 and leaves the interface As too high by −S/2 = 0.2457 eV.

A change of reference shows that this is a fault. Instead of lowering AlAs by |S|, one could raise GaAs by |S|. These descriptions should differ by a constant in all energies. With the average taken after the shift, they do. With raw averages, the interface As is too high by |S|/2 in the first description and too low by |S|/2 in the second, so the physics would depend on which material was called the reference.

The equal-weight mean is still a modelling choice, since it contains no calculated interface charge. Its influence on thick layers can be found from the valence states.

**The valence states as a chain**

Set the in-plane wave vector to zero. Both up bonds then have the same phase. Over them sx and sy sum to zero, and so do sx sz and sy sz, while sx sy sums to 2. Thus px couples to px with Vxx/2 and to py with Vxy/2. Over the down bonds sx sy sums to −2, and the second coupling changes sign. The combination (px + py)/√2 therefore couples to its own kind alone, with

t1 = (Vxx + Vxy)/2 upward
t2 = (Vxx − Vxy)/2 downward.

Let ψj be its amplitude on As plane j and φj that on the cation plane above. Inside one material

(E − Epa)ψj = t1 φj + t2 φj−1
(E − Epc)φj = t1 ψj + t2 ψj+1.

Multiply the first equation by (E − Epc) and insert the second for φj and φj−1:

(E − Epa)(E − Epc)ψj = (t1² + t2²)ψj + t1t2(ψj+1 + ψj−1).

For a Bloch wave with phase θ per bilayer, ψj+1 + ψj−1 = 2cosθ ψj. The left-hand factor equals (E − M)² − R² + Vxx². Also t1² + t2² + 2t1t2 = (t1 + t2)² = Vxx² and 2t1t2 = (Vxx² − Vxy²)/2. Therefore

(E − M)² = R² + ½(Vxy² − Vxx²)(1 − cosθ).

Take the lower root and expand for small θ, using 1 − cosθ ≈ θ²/2 and √(R² + u) ≈ R + u/(2R):

E ≈ Ev − Cθ²
C = (Vxy² − Vxx²)/(8R).

For GaAs, C = (26.01 − 3.80)/(8 × 2.3436) = 1.18 eV. Since θ = ka/2, setting C(ka/2)² = ħ²k²/(2m) gives m = 2ħ²/(Ca²), which is 0.403 electron masses.

**How the GaAs edges emerge**

The highest hole state is a standing wave in GaAs that decays into AlAs. To see its thickness dependence, first take a continuous well of width L with equal masses inside and outside. Matching the even solution cos(kz) to a decay exp(−κz) gives

k tan(kL/2) = κ, or kL = π − 2 arctan(k/κ).

Near the edge k is small, arctan(k/κ) ≈ k/κ, and k(L + 2/κ) = π. The well acts as if widened by a constant. On the lattice the interface atoms also contribute to this constant, so write

θ(n + d) = π
E(n) ≈ E∞ + A/(n + d)².

Here A = −Cπ² for holes. For Γ electrons A is positive and uses the conduction curvature. Three thicknesses suffice to find E∞. Put xn = 1/(n + d)². Differences remove E∞, and their ratio removes A:

(E20 − E40)/(E40 − E60) = (x20 − x40)/(x40 − x60).

This fixes d. Then A = (E40 − E60)/(x40 − x60) and E∞ = E60 − A x60. The bulk edge is not used.

Measured from the bulk GaAs valence edge, the calculated levels are

n = 20, 5.65 nm: −21.54 meV; 1.6060 eV
n = 40, 11.30 nm: −6.25 meV; 1.5646 eV
n = 60, 16.95 nm: −2.92 meV; 1.5546 eV.

For the valence levels d is about 3.4. Then x40 = 1/43.4² = 5.309×10⁻⁴ and x60 = 1/63.4² = 2.488×10⁻⁴. Their difference is 2.821×10⁻⁴. The level difference is −3.325 meV, so A = −11.8 eV, within about 1 percent of −Cπ² = −1.18 × 9.87 eV = −11.7 eV. Finally

E∞ = −2.92 + 11.8×10³ × 2.488×10⁻⁴ ≈ 0.0 meV.

The conduction extrapolation gives 1.5451 eV against the bulk value 1.5452 eV. Both extrapolated edges passed a test requiring agreement within 2 meV, an allowance for omitted inverse-fourth-power terms.

The quantization rule was also tested with the full bulk dispersion in place of the parabola. Between n = 40 and n = 60, π/θ grows by 0.9999 per added bilayer for holes and 1.0012 for electrons; the expected value is 1 and the tolerance was 2 percent.

These levels belong to nearly isolated wells. At n = 20 the lowest conduction miniband is 0.002 meV wide, far below the confinement energy of 61 meV.

Thickness alone is a slow route to the edge. The curvature scales as 1/m and the model's Γ electron mass is 0.118, so the conduction curvature is 1.18 × 0.403/0.118 ≈ 4.0 eV. For a 5 meV error, n + d = π√(4.0/0.005) ≈ 89, or about 25 nm including the small widening d. Extrapolation from thinner layers is cheaper.

**What a wrong interface average does**

A change of interface on-site energy alters d, provided it binds no separate interface state. For a small change δd, differentiation of −|A|/(n + d)² gives

δE ≈ 2|A| δd/(n + d)³.

The bulk edge survives, but finite wells are displaced. Averaging before the shift raises the top valence level by 1.93 meV at n = 20 and by 0.31 meV at n = 40, a ratio of 6.15. The cubic law predicts (43.4/23.4)³ = 6.4. The finite size of δd, about 1.1 bilayers, accounts for most of the difference: subtracting the two inverse-square energies directly gives 6.2.

A thick-layer check therefore cannot validate the interface rule. A wrong average passes it and still spoils thin wells.

**Reading the buried AlAs valence edge**

The AlAs valence edge lies 0.5 eV below that of GaAs, among GaAs valence states. It need not coincide with the top or bottom of a superlattice band group, so a list of energies does not reveal it. The wave functions do. At an As plane with Al on both sides, the chain equation gives

(ψj+1 + ψj−1)/(2ψj) = cosθ(E).

A value above 1 means growth or decay; a value between −1 and 1 means propagation. The AlAs valence edge is where the ratio equals 1. Because cosθ is quadratic in E, a quadratic through the values from several eigenstates locates the crossing.

For 40 + 40 bilayers, using states within 0.3 eV of the expected edge, imposed offsets of 0.3 and 0.5 eV were read back as 0.300000 and 0.500000 eV. The test required agreement to 10⁻⁶ eV. This precision concerns the construction, not the real interface. The equation is local, so it holds in thin AlAs layers too, as long as they have an As plane of this kind.

A plot of the local density of states shows the same edge less sharply. Just above it, write θ = iκ; the parabola becomes E − Ev(AlAs) = C′κ², where C′ = (18.49 − 3.61)/(8 × 2.3022) = 0.81 eV. In the px, py chains, a state 10 meV above the edge has decay length 1/κ = √(0.81/0.010) = 9 bilayers. The pz states, which mix with s and s*, share the same edge but have a smaller mass; at this energy their decay length is about 17.5 bilayers. An AlAs layer must be several of these longer lengths thick before its centre looks empty at that energy.

**Reading the AlAs conduction edge**

The lowest AlAs conduction states lie near the X points, far from Γ. Consider in-plane k = (1,0) in units of 2π/a. The phase of a bond is exp(iπsx/2) = i sx. Multiply the hoppings by this phase and sum over the up pair or the down pair. Terms without an in-plane direction sign cancel, and so do terms containing sx sy. What remains couples s, s* and pz on one atom to px and py on the other.

Upward from As, sx = sy, which selects (px + py)/√2 on the cation above. Downward, sx = −sy, which selects (px − py)/√2 on the cation below. These combinations are orthogonal on any one cation, so neighbouring As atoms do not share one. Three As orbitals and two cation orbitals thus form a closed cluster. The remaining orbitals form similar clusters centred on cations.

Inside AlAs each selected cation orbital couples to s with magnitude 2V/(4/√2) = V/√2. Their normalized sum couples with V. The pz orbital sees opposite signs above and below and couples to their difference instead. The X level is therefore the middle eigenvalue of a three-level problem with energies Esa, Es*a, Epc and couplings V(sa,pc) and V(s*a,pc) to the last level.

A closed cluster has no dispersion along z, so its energy is flat from X to W and shows no confinement. In superlattices with n = 4 and n = 10 the lowest conduction level at this k agreed with the AlAs X level, 1.8251 eV, within the 10⁻⁹ eV tolerance. This is a defect of the s, p, s* basis combined with nearest-neighbour hopping. A real X valley has a finite transverse mass. With a rough 0.2 electron masses and hard walls, the missing confinement is 15 meV at n = 40.

The model's AlAs minimum lies not at X but at k = 0.841 on the Γ–X line, at 1.7955 eV, 30 meV lower. A 10 × 10 × 10 mesh over the zone found nothing lower. At the matching in-plane k the superlattice level exceeds this minimum by 8.2 meV for n = 10 and 2.3 meV for n = 20, approaching it as the layers thicken.

The thick-layer conduction barrier, taken between the lowest edges of the two materials, is 1.7955 − 1.5452 = 0.250 eV. Electrons and holes then both have their lowest energy in GaAs. This is not the height to use for coherent tunnelling, which conserves the in-plane wave vector. At zero in-plane wave vector a Γ electron decays in AlAs mainly through the Γ band, whose edge lies 2.5320 − 1.5452 = 0.987 eV above that of GaAs. At the n = 20 level this mode decays by 0.53 per bilayer, against 0.67 for the modes of the valley along z. In real devices, phonons or interface roughness can scatter electrons into the in-plane X valleys, whose light transverse mass and lower barrier give slow decay. This channel can matter for thick AlAs, and the present model does not describe it. Thin GaAs layers need a separate calculation, since confinement raises the Γ electron towards the AlAs valley. These parameters do not place the crossover correctly. At n = 8 and n = 10 the model's Γ level is 1.748 and 1.703 eV, still below the AlAs minimum, whereas real superlattices of equal layers have their lowest electron state in AlAs below roughly 11 to 12 bilayers.

**Beside real GaAs/AlAs**

The parameters and the 0.5 eV offset are rough values for this pair at low temperature. The Γ mass of 0.118 is well above the real value of roughly 0.067. At n = 40, with the effective width held fixed, the lighter mass would raise the electron confinement from 19 to about 35 meV. The effective width itself depends on the masses in well and barrier, which can lower this estimate by several meV. Adding spin-orbit coupling without refitting would raise each valence edge, to first order, by a third of its spin-orbit splitting. With rough splittings of 0.34 and 0.30 eV, the GaAs edge rises by about 0.11 eV and the offset changes by about 13 meV, with higher orders adding about 1 meV. Working at 300 K lowers the GaAs gap by roughly 90 meV. For AlAs strained to fit GaAs, with a 0.14 percent mismatch, the shear part of the strain moves the heavy-hole edge by about 5 meV. Hydrostatic shifts and the splitting of the AlAs X valleys are not included in this figure and can be larger. Devices also contain charge: a sheet of 10¹¹ elementary charges per cm², with all its field on one side and relative permittivity 13, gives 13.9 kV/cm, or 16 meV across an 11.3 nm layer. Local edges then tilt, and the flat-layer extrapolation becomes unreliable: with this field across the layers, it misses the valence edge at the centre of GaAs by about 5 meV.

**Using the setting**

1. Compute both bulk valence edges with the Hamiltonian to be used in the superlattice. If it includes spin-orbit coupling, include it here, so that the 13 meV change is absorbed into S.
2. Fix the sign of D, calculate S, and add it to all on-site energies of one material.
3. Average the interface As energies afterwards. Leave the hoppings with their cations.
4. Run a supercell of one material. It should reproduce the folded bulk bands; four AlAs bilayers at in-plane k = (0.3, 0.1) did so within 10⁻⁹ eV.
5. Extrapolate the GaAs edges from three thicknesses. Read the AlAs valence edge from wave functions and its conduction edge at the in-plane k of its own valley.
6. If the Hamiltonian already contains a self-consistent interface potential, do not add the full S as well, or the offset is counted twice.

The equal-weight rule rests on a shared anion with two bonds to each side. An interface without a common atom has bonds found in neither bulk material and needs parameters of its own.

Computed results

```
Rounded parameters (eV): GaAs, AlAs before shift
  E_s,a      -8.35  -7.55
  E_p,a       1.05   1.00
  E_s*,a      8.60   7.50
  E_s,c      -2.65  -1.15
  E_p,c       3.65   3.60
  E_s*,c      6.75   6.75
  V_ss       -6.45  -6.65
  V_xx        1.95   1.90
  V_xy        5.10   4.30
  V_sa,pc     4.50   5.10
  V_pa,sc     5.80   5.50
  V_s*a,pc    4.85   4.50
  V_pa,s*c    4.80   5.00
Lattice constant, rough: 0.565 nm
Raw valence edges GaAs, AlAs: 0.0064, -0.0022 eV
Imposed offset: 0.500 eV; AlAs shift S: -0.4914 eV
Energies below are measured from the GaAs valence edge
Bulk GaAs Gamma conduction: 1.5452 eV
Bulk GaAs X conduction: 2.0182 eV
Bulk AlAs valence: -0.5000 eV
Bulk AlAs Gamma conduction: 2.5320 eV
Bulk AlAs X conduction: 1.8251 eV
AlAs Gamma-X minimum: 1.7955 eV at k=0.841 (2pi/a)
Zone-mesh minima GaAs, AlAs: 1.5452, 1.8012 eV
Conduction offset, AlAs minus GaAs: 0.2503 eV
n=20, 5.65 nm: valence -0.02154, conduction 1.60600 eV
n=40, 11.30 nm: valence -0.00625, conduction 1.56458 eV
n=60, 16.95 nm: valence -0.00292, conduction 1.55458 eV
Extrapolated GaAs edges: 0.00001, 1.54512 eV
Shift n=40 to 60: valence 3.325, conduction -10.005 meV
Width per added bilayer, v and c: 0.9999, 1.0012
Offset imposed 0.300, read from waves 0.300000 eV
Offset imposed 0.500, read from waves 0.500000 eV
AlAs X level, largest superlattice error: 5.6e-15 eV
AlAs minimum, excess at n=10, 20: 8.207, 2.342 meV
Average-before-shift As error: 0.2457 eV
Resulting valence error n=20, 40: 1.9267, 0.3133 meV; ratio 6.15
Conduction miniband width n=20: 2.35e-03 meV
Model GaAs masses, valence and Gamma: 0.403, 0.118 m_e
Neglected effects and model errors (rough inputs), n=40
  Spin-orbit splittings GaAs, AlAs: 0.34, 0.30 eV
  GaAs valence rise: 113 meV; offset change: 13 meV
  Strain (0.14% mismatch, b=2 eV, factor 1.9): 5.3 meV
  Gap reduction, 0 to 300 K: 90 meV
  Sheet charge 1e11 e/cm2, eps_r=13: 13.9 kV/cm, 15.7 meV per layer
  X confinement with transverse mass 0.2 m_e: 14.7 meV
  Gamma confinement, model: 19.4 meV; mass 0.067 m_e, same width: 34.7 meV
```
